# Binding of an Equal-Mass Trion in Three Dimensions: test program

```python
"""
Result under test: a 3D trion with equal electron and hole masses is a scaled
positronium negative ion, bound by about 4.8 percent of the exciton binding.

Symbols (Hartree atomic units unless a name says otherwise):
  r1, r2   distances of the two like charges from the opposite charge
  r12      distance between the like charges
  x, y, z  perimetric coordinates r1+r2-r12, r1+r12-r2, r2+r12-r1
  p, q     exponents in exp(-(p*x + q*(y+z))/2)
  order    largest total degree of the Laguerre polynomials in the basis
  m_like   mass of each of the two like charges; m_odd: mass of the third
  eps      relative dielectric constant
Exciton units: length eps/mu bohr, energy mu/(2 eps^2) hartree, mu reduced mass.
"""
import numpy as np
from numpy.polynomial.laguerre import laggauss, lagvander
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize

HARTREE_MEV = 1000 * constants.value("Hartree energy in eV")
BOHR_NM = 1e9 * constants.value("Bohr radius")
BOLTZMANN_MEV = 1000 * constants.value("Boltzmann constant in eV/K")


def solve_trion(order, p, q, m_like=1.0, m_odd=1.0, details=False):
    """Lowest energy for unit charges in the perimetric Laguerre basis."""
    nodes, weights = laggauss(order + 3)
    lag = lagvander(nodes, order)
    slope = np.zeros_like(lag)
    slope[:, 1:] = -np.cumsum(lag, axis=1)[:, :-1]
    slope -= lag / 2                       # derivative including exp(-X/2)
    labels = [(a, b, c) for a in range(order + 1)
              for b in range(order + 1 - a)
              for c in range(b, order + 1 - a - b)]
    a, b, c = np.array(labels).T
    fx, dfx = lag[:, a].T, p * slope[:, a].T
    gb, dgb = lag[:, b].T, q * slope[:, b].T
    gc, dgc = lag[:, c].T, q * slope[:, c].T

    def product(u, v, w):
        full = u[:, :, None, None] * v[:, None, :, None] * w[:, None, None, :]
        return full.reshape(len(labels), -1)

    value = product(fx, gb, gc) + product(fx, gc, gb)
    dx = product(dfx, gb, gc) + product(dfx, gc, gb)
    dy = product(fx, dgb, gc) + product(fx, dgc, gb)
    dz = product(fx, gb, dgc) + product(fx, gc, dgb)
    d1, d2, d12 = dx + dy - dz, dx - dy + dz, -dx + dy + dz

    x, y, z = [g.ravel() for g in np.meshgrid(
        nodes / p, nodes / q, nodes / q, indexing="ij")]
    r1, r2, r12 = (x + y) / 2, (x + z) / 2, (y + z) / 2
    w3 = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()
    w3 = w3 * r1 * r2 * r12
    cos1 = (r1**2 + r12**2 - r2**2) / (2 * r1 * r12)
    cos2 = (r2**2 + r12**2 - r1**2) / (2 * r2 * r12)
    cos_odd = (r1**2 + r2**2 - r12**2) / (2 * r1 * r2)

    def integral(u, v, factor=1.0):
        return (u * (w3 * factor)) @ v.T

    def mixed(u, v, factor):
        half = integral(u, v, factor)
        return half + half.T

    kinetic = (0.5 * (1 / m_like + 1 / m_odd)
               * (integral(d1, d1) + integral(d2, d2))
               + integral(d12, d12) / m_like
               + (mixed(d1, d12, cos1) + mixed(d2, d12, cos2)) / (2 * m_like)
               + mixed(d1, d2, cos_odd) / (2 * m_odd))
    potential = integral(value, value, 1 / r12 - 1 / r1 - 1 / r2)
    overlap = integral(value, value)
    energies, vectors = eigh(kinetic + potential, overlap,
                             subset_by_index=[0, 0])
    if not details:
        return energies[0]
    vec = vectors[:, 0]
    density = w3 * (vec @ value)**2
    density /= density.sum()
    return (energies[0], len(labels), vec @ kinetic @ vec,
            vec @ potential @ vec, density @ r1, density @ r12)


def gaussian_trion(m_like, m_odd, eps, seed, count=700):
    """Independent road: correlated Gaussians, unscaled trion Hamiltonian."""
    rng = np.random.default_rng(seed)
    radius = eps * (1 / m_like + 1 / m_odd)
    lengths = radius * np.exp(rng.uniform(np.log(0.1), np.log(15), (3, count)))
    e1, e2, e12 = 1 / lengths**2
    a11, a22, a12 = e1 + e12, e2 + e12, -e12
    diag, off = 1 / m_like + 1 / m_odd, 1 / m_odd

    def elements(b11, b22, b12):
        A11, A22, A12 = a11[:, None], a22[:, None], a12[:, None]
        B11, B22, B12 = b11[None, :], b22[None, :], b12[None, :]
        c11, c22, c12 = A11 + B11, A22 + B22, A12 + B12
        det = c11 * c22 - c12**2
        i11, i22, i12 = c22 / det, c11 / det, -c12 / det
        s = (np.pi**2 / det)**1.5
        l11, l12 = A11 * diag + A12 * off, A11 * off + A12 * diag
        l21, l22 = A12 * diag + A22 * off, A12 * off + A22 * diag
        trace = ((l11 * B11 + l12 * B12) * i11 + (l21 * B12 + l22 * B22) * i22
                 + (l11 * B12 + l12 * B22 + l21 * B11 + l22 * B12) * i12)
        coulomb = 2 / np.sqrt(np.pi) / eps * (
            1 / np.sqrt(i11 + i22 - 2 * i12) - 1 / np.sqrt(i11)
            - 1 / np.sqrt(i22))
        return s, s * (3 * trace + coulomb)

    s_direct, h_direct = elements(a11, a22, a12)
    s_swap, h_swap = elements(a22, a11, a12)
    s, h = s_direct + s_swap, h_direct + h_swap
    norm = 1 / np.sqrt(np.diag(s))
    s, h = s * np.outer(norm, norm), h * np.outer(norm, norm)
    s, h = (s + s.T) / 2, (h + h.T) / 2
    values, vectors = np.linalg.eigh(s)
    keep = values > 1e-9
    basis = vectors[:, keep] / np.sqrt(values[keep])
    return np.linalg.eigvalsh(basis.T @ h @ basis)[0]


def gaussian_exciton(mu, eps):
    """Two-body ground energy from a geometric set of Gaussians."""
    e = 1 / (eps / mu * np.geomspace(0.05, 12, 18))**2
    total = e[:, None] + e[None, :]
    s = (np.pi / total)**1.5
    h = s * (3 * np.outer(e, e) / (mu * total)
             - 2 * np.sqrt(total / np.pi) / eps)
    norm = np.sqrt(np.outer(np.diag(s), np.diag(s)))
    return eigh(h / norm, s / norm, eigvals_only=True)[0]


def anisotropy_gain(coupling, d_shift=0.0, size=6):
    """Extra exciton binding, in exciton units, from s-d kinetic coupling."""
    nodes, weights = laggauss(24)
    r = nodes / 2
    w = weights / 2 * r**2
    i = np.arange(size)[:, None]
    f = r**i
    df = (i / r - 1) * f
    raised = ((i * i - 2 * i) / r**2 + (1 - 2 * i) / r + 1) * f
    g = r**(i + 1)
    dg = ((i + 1) / r - 1) * g
    ss, dd = (f * w) @ f.T, (g * w) @ g.T
    hs = (df * w) @ df.T - (f * (2 * w / r)) @ f.T
    hd = ((1 + d_shift) * ((dg * w) @ dg.T + (g * (6 * w / r**2)) @ g.T)
          - (g * (2 * w / r)) @ g.T)
    hsd = coupling * (raised * w) @ g.T
    zero = np.zeros((size, size))
    h = np.block([[hs, hsd], [hsd.T, hd]])
    s = np.block([[ss, zero], [zero, dd]])
    norm = np.sqrt(np.outer(np.diag(s), np.diag(s)))
    return -1 - eigh(h / norm, s / norm, eigvals_only=True)[0]


# Positronium negative ion: the uncorrelated trial has a closed-form energy.
alpha = 11 / 32
product_energy = solve_trion(0, 2 * alpha, alpha)
assert abs(product_energy - (2 * alpha**2 - 11 * alpha / 8)) < 1e-11
alpha_test = 0.47
assert abs(solve_trion(0, 2 * alpha_test, alpha_test)
           - (2 * alpha_test**2 - 11 * alpha_test / 8)) < 1e-11
print(f"Product trial: exponent {alpha:.5f} 1/bohr, "
      f"energy {product_energy:.6f} hartree")

# Correlated trials of growing size; the last two reuse optimized exponents.
threshold = -0.25
log_exponents = np.log([0.7, 0.35])
energies = {}
print("order, functions, p, q (1/bohr), energy (hartree), binding/exciton (%)")
for order in (0, 1, 2, 4, 6, 8, 10, 12):
    if order <= 8:
        log_exponents = minimize(
            lambda v: solve_trion(order, *np.exp(v)), log_exponents,
            method="Nelder-Mead",
            options={"maxfev": 100, "xatol": 1e-4, "fatol": 1e-11}).x
    p, q = np.exp(log_exponents)
    result = solve_trion(order, p, q, details=True)
    energies[order] = result[0]
    percent = 100 * (threshold - result[0]) / abs(threshold)
    print(f"{order:3d} {result[1]:4d} {p:.4f} {q:.4f} "
          f"{result[0]:.8f} {percent:.4f}")
energy, _, kinetic, potential, mean_r1, mean_r12 = result
binding = threshold - energy
ratio = binding / abs(threshold)
assert energies[12] <= energies[10] + 1e-11 <= energies[8] + 2e-11
assert energies[10] - energies[12] < 5e-6
assert abs(potential / kinetic + 2) < 1e-4
assert 0.0475 < ratio < 0.0485
print(f"Ion binding: {binding:.7f} hartree")
print(f"Last basis enlargement lowers energy by "
      f"{energies[10] - energies[12]:.1e} hartree")
print(f"Virial ratio V/T: {potential / kinetic:.6f}")
print(f"Mean distances: unlike {mean_r1:.3f} bohr, like {mean_r12:.3f} bohr")

# Round parameters in the rough regime of silicon.
mass, eps = 0.25, 12.0
mu = mass / 2
energy_unit, length_unit = mass / eps**2, eps / mass
exciton = mu / (2 * eps**2)
exciton_mev = exciton * HARTREE_MEV
trion_binding = binding * energy_unit
trion_mev = trion_binding * HARTREE_MEV
assert abs(gaussian_exciton(mu, eps) / -exciton - 1) < 1e-4
direct = gaussian_trion(mass, mass, eps, seed=4)
# An unoptimized Gaussian set is allowed an error of 1 percent of the binding.
assert abs(direct - energy * energy_unit) < 0.01 * trion_binding
print(f"Example: mass {mass} free masses, dielectric constant {eps:.0f}")
print(f"Length unit {length_unit * BOHR_NM:.3f} nm, "
      f"energy unit {energy_unit * HARTREE_MEV:.3f} meV")
print(f"Exciton: binding {exciton_mev:.3f} meV, "
      f"Bohr radius {eps / mu * BOHR_NM:.3f} nm")
print(f"Trion: binding {trion_mev:.4f} meV, "
      f"total energy {energy * energy_unit * HARTREE_MEV:.4f} meV")
print(f"Unscaled Gaussian trion energy: {direct * HARTREE_MEV:.4f} meV")
print(f"Trion mean distances: unlike {mean_r1 * length_unit * BOHR_NM:.2f} nm, "
      f"like {mean_r12 * length_unit * BOHR_NM:.2f} nm")

# Unequal average masses, from rough silicon band parameters.
m_long, m_trans = 0.92, 0.19
gamma1, gamma2, gamma3 = 4.3, 0.34, 1.45
m_e = 3 / (1 / m_long + 2 / m_trans)
m_h = 1 / gamma1
print(f"Rough electron masses: long {m_long}, transverse {m_trans}")
print(f"Rough valence parameters: {gamma1}, {gamma2}, {gamma3}")
print(f"Average masses: electron {m_e:.4f}, hole {m_h:.4f} free masses")
mu_real = m_e * m_h / (m_e + m_h)
for name, like, odd in (("negative", m_e, m_h), ("positive", m_h, m_e)):
    scale = 2 * mu_real
    scaled = solve_trion(10, p, q, like / scale, odd / scale)
    bound = threshold - scaled
    if name == "negative":
        check = gaussian_trion(like, odd, eps, seed=9)
        assert abs(check * eps**2 / scale - scaled) < 0.01 * bound
    print(f"Unequal masses, {name} trion: {100 * bound / 0.25:.3f} %, "
          f"{bound * scale / eps**2 * HARTREE_MEV:.4f} meV")

# Ellipsoidal electron mass: s-d coupling against an ellipsoidal trial state.
delta = (2 / 3) * (1 / m_long - 1 / m_trans) * mu
electron_gain = anisotropy_gain(delta / np.sqrt(5), 2 * delta / 7)


def ellipsoid_energy(log_radii):
    a, b = np.exp(log_radii)
    inverse_r = quad(lambda c: 1 / np.sqrt(a**2 + (b**2 - a**2) * c**2), 0, 1)[0]
    return (2 * (1 - delta / 2) / (3 * a**2) + (1 + delta) / (3 * b**2)
            - 2 * inverse_r)


ellipsoid_gain = -1 - minimize(ellipsoid_energy, [0.0, 0.1],
                               method="Nelder-Mead",
                               options={"xatol": 1e-7, "fatol": 1e-12}).fun
# The two trials differ in radial freedom and in higher partial waves.
assert abs(ellipsoid_gain / electron_gain - 1) < 0.15
print(f"Exciton shift, electron anisotropy: {electron_gain * exciton_mev:.3f} meV"
      f" (ellipsoid trial {ellipsoid_gain * exciton_mev:.3f} meV)")

# Valence degeneracy: average the squared anisotropic kinetic matrix.
jz = np.diag([1.5, 0.5, -0.5, -1.5]).astype(complex)
raising = np.diag(np.sqrt([3.0, 4.0, 3.0]), 1)
jx, jy = (raising + raising.T) / 2, (raising - raising.T) / 2j
spin = (jx, jy, jz)
square_average = np.zeros((4, 4), complex)
cosines, cosine_weights = np.polynomial.legendre.leggauss(6)
for cosine, weight in zip(cosines, cosine_weights):
    for phi in 2 * np.pi * np.arange(12) / 12:
        sine = np.sqrt(1 - cosine**2)
        k = (sine * np.cos(phi), sine * np.sin(phi), cosine)
        matrix = 2.5 * gamma2 * np.eye(4, dtype=complex)
        for i in range(3):
            j = (i + 1) % 3
            matrix -= 2 * gamma2 * k[i]**2 * spin[i] @ spin[i]
            matrix -= 2 * gamma3 * k[i] * k[j] * (
                spin[i] @ spin[j] + spin[j] @ spin[i])
        square_average += weight / 24 * matrix @ matrix
mean_square = 4 * (0.4 * gamma2**2 + 0.6 * gamma3**2)
assert np.allclose(square_average, mean_square * np.eye(4), atol=1e-10)
hole_gain = anisotropy_gain(np.sqrt(mean_square) * mu)
print(f"Exciton shift, valence degeneracy: {hole_gain * exciton_mev:.3f} meV")
print(f"s-d couplings: electron {abs(delta) / np.sqrt(5):.4f}, "
      f"hole {np.sqrt(mean_square) * mu:.4f} (relative to mean kinetic term)")

# Temperature and ideal-gas mass-action equilibrium, trion <-> exciton + electron.
for temperature in (2.0, 300.0):
    thermal_mev = BOLTZMANN_MEV * temperature
    print(f"At {temperature:.0f} K: kT {thermal_mev:.4f} meV, "
          f"trion binding/kT {trion_mev / thermal_mev:.4f}")
print(f"Temperature where kT equals trion binding: "
      f"{trion_mev / BOLTZMANN_MEV:.2f} K")
thermal = BOLTZMANN_MEV * 2.0 / HARTREE_MEV
reduced = 2 * mass / 3
cm3 = 1 / (BOHR_NM * 1e-7)**3


def states_per_volume(m):
    width = np.sqrt(m * thermal)
    return width**3 * quad(lambda s: s**2 * np.exp(-s**2 / 2), 0, 14)[0] / (
        2 * np.pi**2)


translation = (reduced * thermal / (2 * np.pi))**1.5
explicit = (states_per_volume(mass) * states_per_volume(2 * mass)
            / states_per_volume(3 * mass))
assert abs(explicit / translation - 1) < 1e-7
for flavours, label in ((2, "one valley"), (12, "six valleys")):
    pairs = sum(1 for i in range(flavours) for j in range(i))
    density = (flavours**2 / pairs * translation
               * np.exp(-trion_binding / thermal) * cm3)
    print(f"Electron density for equal trions and excitons at 2 K, {label}: "
          f"{density:.2e} cm^-3")

# Field and carrier density formed from the outer-electron tail length.
tail = 1 / np.sqrt(2 * reduced * trion_binding)
tail_nm = tail * BOHR_NM
field_kv_cm = trion_mev / tail_nm * 10      # 1 mV/nm equals 10 kV/cm
debye_density = eps * thermal / (4 * np.pi * tail**2) * cm3
print(f"Outer-electron tail length: {tail_nm:.2f} nm")
print(f"Trion binding / (electron charge * tail length): {field_kv_cm:.3f} kV/cm")
print(f"Carrier density with Debye length equal to tail at 2 K: "
      f"{debye_density:.2e} cm^-3")
fermi_mev = (3 * np.pi**2 * debye_density / cm3)**(2 / 3) / (2 * mass) * HARTREE_MEV
assert fermi_mev < BOLTZMANN_MEV * 2.0      # carriers are non-degenerate
print(f"Fermi energy at that density, one valley: {fermi_mev:.4f} meV")
print(f"Trion binding / exciton binding: {100 * ratio:.3f} %")
print("all assertions hold")
```

Printed output:

```
Product trial: exponent 0.34375 1/bohr, energy -0.236328 hartree
order, functions, p, q (1/bohr), energy (hartree), binding/exciton (%)
  0    1 0.7339 0.3226 -0.23911261 -4.3550
  1    3 0.8645 0.2578 -0.24176037 -3.2959
  2    7 0.6709 0.3673 -0.26090951 4.3638
  4   22 0.6502 0.3460 -0.26194577 4.7783
  6   50 0.6645 0.3373 -0.26200106 4.8004
  8   95 0.7114 0.3461 -0.26200467 4.8019
 10  161 0.7114 0.3461 -0.26200500 4.8020
 12  252 0.7114 0.3461 -0.26200505 4.8020
Ion binding: 0.0120050 hartree
Last basis enlargement lowers energy by 4.9e-08 hartree
Virial ratio V/T: -2.000001
Mean distances: unlike 5.490 bohr, like 8.549 bohr
Example: mass 0.25 free masses, dielectric constant 12
Length unit 2.540 nm, energy unit 47.242 meV
Exciton: binding 11.810 meV, Bohr radius 5.080 nm
Trion: binding 0.5671 meV, total energy -12.3776 meV
Unscaled Gaussian trion energy: -12.3764 meV
Trion mean distances: unlike 13.94 nm, like 21.71 nm
Rough electron masses: long 0.92, transverse 0.19
Rough valence parameters: 4.3, 0.34, 1.45
Average masses: electron 0.2583, hole 0.2326 free masses
Unequal masses, negative trion: 4.905 %, 0.5671 meV
Unequal masses, positive trion: 4.716 %, 0.5454 meV
Exciton shift, electron anisotropy: 0.293 meV (ellipsoid trial 0.296 meV)
Exciton shift, valence degeneracy: 0.944 meV
s-d couplings: electron 0.1556, hole 0.2859 (relative to mean kinetic term)
At 2 K: kT 0.1723 meV, trion binding/kT 3.2907
At 300 K: kT 25.8520 meV, trion binding/kT 0.0219
Temperature where kT equals trion binding: 6.58 K
Electron density for equal trions and excitons at 2 K, one valley: 6.92e+13 cm^-3
Electron density for equal trions and excitons at 2 K, six valleys: 3.77e+13 cm^-3
Outer-electron tail length: 20.08 nm
Trion binding / (electron charge * tail length): 0.282 kV/cm
Carrier density with Debye length equal to tail at 2 K: 2.84e+14 cm^-3
Fermi energy at that density, one valley: 0.0630 meV
Trion binding / exciton binding: 4.802 %
all assertions hold
```
